# Frequency shift in FM-AFM as a semicircle-weighted average of force gradient: a numerical check

```python
# Result under test: in frequency-modulation force microscopy the shift is
#   df = f0/(2 k) * integral of k_ts(zc+q) * 2 sqrt(A^2-q^2)/(pi A^2) dq, -A<q<A,
# to first order in the tip-sample force F, where k_ts = -dF/dz.
# k: sensor stiffness, f0: free frequency, A: amplitude, zc: distance of the
# undeflected tip, q: deflection away from the sample.
# Working units: nm, nN, nN/nm = N/m, Hz. Positive F is repulsive.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, fsolve
from scipy.special import iv

K, F0, Q = 2000.0, 30000.0, 20000.0
AMP, D_MIN = 0.1, 0.35
ZC = D_MIN + AMP
DEPTH, KAPPA, SIGMA = 0.1, 10.0, 0.3       # Morse: nN nm, 1/nm, nm
HAMAKER, RADIUS = 0.1, 3.0                 # nN nm (= 1e-18 J), nm
C_VDW = HAMAKER * RADIUS / 6


def potential(z):
    x = np.exp(-KAPPA * (z - SIGMA))
    return DEPTH * (x**2 - 2 * x) - C_VDW / z


def force(z):
    x = np.exp(-KAPPA * (z - SIGMA))
    return 2 * KAPPA * DEPTH * (x**2 - x) - C_VDW / z**2


def k_ts(z):
    x = np.exp(-KAPPA * (z - SIGMA))
    return 2 * KAPPA**2 * DEPTH * (2 * x**2 - x) - 2 * C_VDW / z**3


def weight(q, a):
    return 2 * np.sqrt(max(a * a - q * q, 0.0)) / (np.pi * a * a)


def semicircle_average(func, centre, a):
    return quad(lambda q: func(centre + q) * weight(q, a), -a, a,
                epsabs=1e-11, epsrel=1e-11, limit=200)[0]


def midpoints(n):
    return (np.arange(n) + 0.5) * np.pi / n


def force_projection(centre, a, n=4000):
    """Effective stiffness -2<F cos(phase)>/A, using the force only."""
    phase = midpoints(n)
    return -2 * np.mean(force(centre + a * np.cos(phase)) * np.cos(phase)) / a


def free_orbit_ratio(strength):
    """f/f0 of the exact anharmonic orbit with half peak-to-peak AMP."""
    def energy(q):
        return K * q * q / 2 + strength * potential(ZC + q)
    mid = brentq(lambda c: energy(c + AMP) - energy(c - AMP),
                 -0.01, 0.01, xtol=1e-16)
    phase = midpoints(100)
    kinetic = energy(mid - AMP) - energy(mid + AMP * np.cos(phase))
    return 1 / np.mean(AMP * np.sin(phase) / np.sqrt(2 * kinetic / K))


def driven_state(damping):
    """Periodic driven motion: fixed amplitude, drive in phase with velocity.
    damping (N/m): extra damping coefficient times 2 pi f0 at D_MIN,
    decaying over 0.1 nm. Returns f/f0 and the drive force amplitude (nN)."""
    n = 41
    phase = 2 * np.pi * np.arange(n) / n
    harmonic = np.fft.fftfreq(n, 1 / n)

    def slope(y):
        return np.fft.ifft(1j * harmonic * np.fft.fft(y)).real

    def equations(u):
        y, ratio, drive = u[:n], u[n], u[n + 1]
        dy = slope(y)
        z = ZC + AMP * y
        extra = damping * np.exp(-(z - D_MIN) / 0.1) / K
        balance = (ratio**2 * slope(dy) + (1 / Q + extra) * ratio * dy + y
                   - force(z) / (K * AMP) + drive * np.sin(phase))
        return np.append(balance, [2 * np.mean(y * np.cos(phase)) - 1,
                                   2 * np.mean(y * np.sin(phase))])

    start = np.append(np.cos(phase), [1.0, 1 / Q])
    u = fsolve(equations, start, xtol=1e-13, full_output=True)[0]
    assert np.max(np.abs(equations(u))) < 1e-9
    return u[n], u[n + 1] * K * AMP


# Force, potential and gradient are mutually consistent.
h = 1e-5
for z in (0.35, 0.45, 0.55):
    assert abs(-(potential(z + h) - potential(z - h)) / (2*h) - force(z)) < 1e-6
    assert abs(-(force(z + h) - force(z - h)) / (2*h) - k_ts(z)) < 1e-5

# The weight has unit area and variance A^2/4.
area = semicircle_average(lambda z: 1.0, 0.0, AMP)
variance = semicircle_average(lambda z: z * z, 0.0, AMP)
assert abs(area - 1) < 1e-8 and abs(variance / AMP**2 - 0.25) < 1e-8

# Gradient average = force projection = closed forms.
k_avg = semicircle_average(k_ts, ZC, AMP)
k_proj = force_projection(ZC, AMP)
x_c = np.exp(-KAPPA * (ZC - SIGMA))
b = KAPPA * AMP
k_closed = (2 * KAPPA**2 * DEPTH * (2 * x_c**2 * iv(1, 2*b) / b
                                   - x_c * 2 * iv(1, b) / b)
            - 2 * C_VDW / (ZC**2 - AMP**2)**1.5)
assert abs(k_avg - k_proj) < 1e-7 and abs(k_avg - k_closed) < 1e-7

# First-order shift against the exact free orbit.
shift = F0 * k_avg / (2 * K)
ratio_full, ratio_half = free_orbit_ratio(1.0), free_orbit_ratio(0.5)
shift_orbit = F0 * (ratio_full - 1)
assert abs(shift_orbit / shift - 1) < 5e-3

# Error of the squared-frequency relation is second order in the force,
# and most of it comes from the static deflection.
err_full = K * (ratio_full**2 - 1) - k_avg
err_half = K * (ratio_half**2 - 1) - 0.5 * k_avg
assert abs(err_full / err_half - 4) < 0.1
static = np.mean(force(ZC + AMP * np.cos(midpoints(200)))) / K
err_recentred = (K * (ratio_full**2 - 1)
                 - semicircle_average(k_ts, ZC + static, AMP))
assert abs(err_recentred) < 0.2 * abs(err_full)

# Full driven equation, without and with distance-dependent dissipation.
DAMPING = 1.0
ratio_plain, drive_plain = driven_state(0.0)
ratio_diss, drive_diss = driven_state(DAMPING)
shift_plain, shift_diss = F0 * (ratio_plain - 1), F0 * (ratio_diss - 1)
assert abs(shift_plain / shift - 1) < 5e-3
assert abs(shift_diss - shift_plain) < 5e-3 * abs(shift)
assert drive_diss > 2 * drive_plain

# Averaging the gradient over dwell time gives a wrong shift.
k_dwell = np.mean(k_ts(ZC + AMP * np.cos(midpoints(400))))
shift_dwell = F0 * k_dwell / (2 * K)
assert abs(shift_dwell / shift_orbit - 1) > 0.1

# Five-node Gauss rule for the semicircle weight.
angles = np.arange(1, 6) * np.pi / 6
nodes, node_weights = AMP * np.cos(angles), np.sin(angles)**2 / 3
k_nodes = k_ts(ZC + nodes)
k_five = np.sum(node_weights * k_nodes)
assert abs(k_five / k_avg - 1) < 0.01

# Small-amplitude correction A^2 k_ts''/8.
a_small, h2 = 0.01, 1e-3
curvature = (k_ts(ZC + h2) - 2 * k_ts(ZC) + k_ts(ZC - h2)) / h2**2
small_change = semicircle_average(k_ts, ZC, a_small) - k_ts(ZC)
small_law = a_small**2 * curvature / 8
assert abs(small_change / small_law - 1) < 0.01

# Large-amplitude law at fixed closest distance; u = s^2 removes the root.
root_integral = 2 * quad(lambda s: force(D_MIN + s * s), 0, np.inf)[0]
gamma = root_integral / (np.sqrt(2) * np.pi)
amps = [0.1, 1.0, 10.0, 100.0]
shifts = [F0 * force_projection(D_MIN + a, a) / (2 * K) for a in amps]
limits = [F0 * gamma / (K * a**1.5) for a in amps]
errors = [s / l - 1 for s, l in zip(shifts, limits)]
assert abs(errors[3]) < 0.01 and 9 < errors[2] / errors[3] < 11

print(f"sensor stiffness k = {K:.0f} N/m")
print(f"free frequency f0 = {F0:.0f} Hz")
print(f"quality factor Q = {Q:.0f}")
print(f"amplitude A = {AMP:.2f} nm")
print(f"closest distance d = {D_MIN:.2f} nm, centre zc = {ZC:.2f} nm")
print(f"Morse depth = {DEPTH:.2f} nN nm, inverse length = {KAPPA:.0f} 1/nm")
print(f"Morse minimum position = {SIGMA:.2f} nm")
print(f"Hamaker constant = {HAMAKER:.2f} nN nm, tip radius = {RADIUS:.1f} nm")
print(f"van der Waals coefficient H R/6 = {C_VDW:.3f} nN nm^2")
print(f"force at closest distance = {force(D_MIN):.4f} nN")
print(f"|force at closest distance|/(k A) = {abs(force(D_MIN))/(K*AMP):.5f}")
print(f"k_ts at near turning point = {k_ts(D_MIN):.4f} N/m")
print(f"k_ts at centre = {k_ts(ZC):.4f} N/m")
print(f"k_ts at far turning point = {k_ts(ZC + AMP):.4f} N/m")
print(f"weight area = {area:.6f}, variance/A^2 = {variance/AMP**2:.6f}")
for q, wt, kk in zip(nodes, node_weights, k_nodes):
    print(f"node q = {q:+.5f} nm, weight = {wt:.5f}, k_ts = {kk:.4f} N/m")
print(f"five-node average = {k_five:.4f} N/m")
print(f"semicircle average = {k_avg:.5f} N/m")
print(f"average from force projection = {k_proj:.5f} N/m")
print(f"average from closed forms = {k_closed:.5f} N/m")
print(f"first-order frequency shift = {shift:.4f} Hz")
print(f"exact free-orbit shift = {shift_orbit:.4f} Hz")
print(f"shift using k_ts at centre only = {F0*k_ts(ZC)/(2*K):.4f} Hz")
print(f"dwell-time average of k_ts = {k_dwell:.4f} N/m")
print(f"shift from dwell-time average (wrong) = {shift_dwell:.4f} Hz")
print(f"static deflection = {static*1000:.4f} pm")
print(f"squared-relation error, full force = {err_full:.3e} N/m")
print(f"squared-relation error, half force = {err_half:.3e} N/m")
print(f"ratio of these errors = {err_full/err_half:.4f}")
print(f"error after recentring = {err_recentred:.3e} N/m")
print(f"driven shift, no extra damping = {shift_plain:.4f} Hz")
print(f"extra damping times 2 pi f0, at d = {DAMPING:.1f} N/m")
print(f"driven shift, extra damping = {shift_diss:.4f} Hz")
print(f"drive amplitude, no extra damping = {drive_plain*1000:.2f} pN")
print(f"drive amplitude, extra damping = {drive_diss*1000:.2f} pN")
print(f"small-amplitude test A = {a_small:.2f} nm")
print(f"change of average, computed = {small_change:.6f} N/m")
print(f"change of average, A^2 k_ts''/8 = {small_law:.6f} N/m")
print(f"large-amplitude constant gamma = {gamma:.5f} nN nm^0.5")
for a, s, l in zip(amps, shifts, limits):
    print(f"fixed d, A = {a:.1f} nm: shift = {s:.5g} Hz, limit law = {l:.5g} Hz")
print("done: every assertion held")
```

Output:

```
sensor stiffness k = 2000 N/m
free frequency f0 = 30000 Hz
quality factor Q = 20000
amplitude A = 0.10 nm
closest distance d = 0.35 nm, centre zc = 0.45 nm
Morse depth = 0.10 nN nm, inverse length = 10 1/nm
Morse minimum position = 0.30 nm
Hamaker constant = 0.10 nN nm, tip radius = 3.0 nm
van der Waals coefficient H R/6 = 0.050 nN nm^2
force at closest distance = -0.8855 nN
|force at closest distance|/(k A) = 0.00443
k_ts at near turning point = 0.2522 N/m
k_ts at centre = -3.5685 N/m
k_ts at far turning point = -1.9732 N/m
weight area = 1.000000, variance/A^2 = 0.250000
node q = +0.08660 nm, weight = 0.08333, k_ts = -2.1719 N/m
node q = +0.05000 nm, weight = 0.25000, k_ts = -2.7741 N/m
node q = +0.00000 nm, weight = 0.33333, k_ts = -3.5685 N/m
node q = -0.05000 nm, weight = 0.25000, k_ts = -3.5067 N/m
node q = -0.08660 nm, weight = 0.08333, k_ts = -1.4370 N/m
five-node average = -3.0604 N/m
semicircle average = -3.06044 N/m
average from force projection = -3.06044 N/m
average from closed forms = -3.06044 N/m
first-order frequency shift = -22.9533 Hz
exact free-orbit shift = -22.9515 Hz
shift using k_ts at centre only = -26.7639 Hz
dwell-time average of k_ts = -2.3865 N/m
shift from dwell-time average (wrong) = -17.8985 Hz
static deflection = -0.3022 pm
squared-relation error, full force = 1.416e-03 N/m
squared-relation error, half force = 3.498e-04 N/m
ratio of these errors = 4.0476
error after recentring = -8.432e-06 N/m
driven shift, no extra damping = -22.9513 Hz
extra damping times 2 pi f0, at d = 1.0 N/m
driven shift, extra damping = -22.9514 Hz
drive amplitude, no extra damping = 9.99 pN
drive amplitude, extra damping = 51.67 pN
small-amplitude test A = 0.01 nm
change of average, computed = 0.003580 N/m
change of average, A^2 k_ts''/8 = 0.003567 N/m
large-amplitude constant gamma = -0.17277 nN nm^0.5
fixed d, A = 0.1 nm: shift = -22.953 Hz, limit law = -81.954 Hz
fixed d, A = 1.0 nm: shift = -2.2462 Hz, limit law = -2.5916 Hz
fixed d, A = 10.0 nm: shift = -0.0807 Hz, limit law = -0.081954 Hz
fixed d, A = 100.0 nm: shift = -0.0025876 Hz, limit law = -0.0025916 Hz
done: every assertion held
```
